# Dynamical charge of a half-filled Rice-Mele chain near a small gap: a numerical check

```python
"""Dynamical (Born) charge of a half-filled Rice-Mele chain.

Result under test (charges in units of e, two spins, Delta > 0):
  Z* = q + Z_tr at zero displacement, q = core_A - 1 + s,
  s    = 2 Delta K(m) / (pi W),
  Z_tr = alpha a Delta / (pi t0 W) * [E(m)/(1-m) - K(m)],
  W^2 = Delta^2 + 4 t0^2,  m = 4 t0^2 / W^2.
Site A (level +Delta) is at n a + u, site B (level -Delta) at n a + d, a = 2d.
Hoppings from A to the right / left are t0 + delta / t0 - delta, delta = alpha u.
Z_tr is the charge-transfer part; for small Delta it tends to 2 alpha a/(pi Delta).
Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipe, ellipkm1

# Rough parameters in the regime of cubic GeTe
d = 0.30
a = 2 * d
t0 = 2.0
Delta0 = 1.0
alpha = 2 * t0 / d            # hopping proportional to 1/length^2


# ---------- derived formulas ----------
def static_s(Delta):
    W = np.sqrt(Delta**2 + 4 * t0**2)
    return 2 * Delta * ellipkm1(Delta**2 / W**2) / (np.pi * W)


def transfer(Delta, delta=0.0):
    W = np.sqrt(Delta**2 + 4 * t0**2)
    m1 = (Delta**2 + 4 * delta**2) / W**2
    m = 1 - m1
    integral = 2 / (W**3 * m) * (ellipe(m) / m1 - ellipkm1(m1))
    return 2 * alpha * a * Delta * t0 / np.pi * integral


# ---------- chain computed from definitions ----------
def chain_states(Delta, delta, n):
    """Bloch states on a closed loop k d in [0, 2 pi)."""
    th = 2 * np.pi * np.arange(n) / n
    f = (t0 + delta) * np.exp(1j * th) + (t0 - delta) * np.exp(-1j * th)
    H = np.zeros((n, 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = Delta, -Delta
    H[:, 0, 1], H[:, 1, 0] = f, f.conj()
    return np.linalg.eigh(H)


def chain_phase(Delta, delta, n):
    v = chain_states(Delta, delta, n)[1][:, :, 0]
    return -np.sum(np.angle(np.sum(v.conj() * np.roll(v, -1, axis=0), axis=1)))


def center_shift(Delta, delta_1, delta_2, n):
    """Shift of the Wannier centre, fixed-site position operator."""
    dphi = chain_phase(Delta, delta_2, n) - chain_phase(Delta, delta_1, n)
    return d * np.angle(np.exp(1j * dphi)) / (2 * np.pi)


def transfer_berry(Delta, delta=0.0, n=4000):
    h = 1e-3 * Delta
    return -2 * alpha * center_shift(Delta, delta - h, delta + h, n) / (2 * h)


for D, dl in [(2.0, 0.0), (1.0, 0.0), (1.0, 0.3), (0.3, 0.0), (0.3, 0.2)]:
    assert abs(transfer_berry(D, dl) / transfer(D, dl) - 1) < 2e-3
    en, vec = chain_states(D, dl, 4000)
    assert abs(np.min(en[:, 1] - en[:, 0])
               - 2 * np.sqrt(D**2 + 4 * dl**2)) < 1e-5
    if dl == 0:
        n_A = 2 * np.mean(abs(vec[:, 0, 0])**2)
        assert abs(1 - n_A - static_s(D)) < 1e-8

# Small-gap laws against discrete Berry phases and state weights
D = 0.02
berry_small = transfer_berry(D, n=20000)
assert abs(berry_small / (2 * alpha * a / (np.pi * D)) - 1) < 5e-3
weight = 1 - 2 * np.mean(abs(chain_states(D, 0, 20000)[1][:, 0, 0])**2)
assert abs(weight / (D / (np.pi * t0) * np.log(8 * t0 / D)) - 1) < 1e-3
shift = -2 * center_shift(0.1, 0.0, 0.05, 8000)
assert abs(shift / (a / np.pi * np.arctan(2 * 0.05 / 0.1)) - 1) < 1e-2


# Open chains: dipole from site charges, no Berry phase used
def open_dipole(cells, u, Delta):
    hop = np.empty(2 * cells - 1)
    hop[0::2], hop[1::2] = t0 + alpha * u, t0 - alpha * u
    level = np.tile([Delta, -Delta], cells)
    H = np.diag(level) + np.diag(hop, 1) + np.diag(hop, -1)
    v = np.linalg.eigh(H)[1][:, :cells]
    pos = np.repeat(np.arange(cells) * a, 2) + np.tile([u, d], cells)
    return np.sum((1 - 2 * np.sum(v**2, axis=1)) * pos)


h = 1e-4
slopes = [(open_dipole(N, h, Delta0) - open_dipole(N, -h, Delta0)) / (2 * h)
          for N in (40, 80)]
Z_open = (slopes[1] - slopes[0]) / 40
Z_chain = static_s(Delta0) + transfer(Delta0)
assert abs(Z_open / Z_chain - 1) < 1e-3


# Slow real-time ramp: integrated current against Berry-phase shift
def ramp_shift(delta_end, T=200.0, steps=5000, n=200):
    th = 2 * np.pi * np.arange(n) / n
    ep, em = np.exp(1j * th), np.exp(-1j * th)
    v = chain_states(Delta0, 0.0, n)[1][:, :, 0]
    cA, cB = v[:, 0].copy(), v[:, 1].copy()
    dt, total = T / steps, 0.0
    for j in range(steps):
        dm = delta_end * np.sin(np.pi * (j + 0.5) / (2 * steps))**2
        f = (t0 + dm) * ep + (t0 - dm) * em
        E = np.sqrt(Delta0**2 + abs(f)**2)
        c, s = np.cos(E * dt), -1j * np.sin(E * dt) / E
        cA, cB = (c * cA + s * (Delta0 * cA + f * cB),
                  c * cB + s * (f.conj() * cA - Delta0 * cB))
        de = delta_end * np.sin(np.pi * (j + 1) / (2 * steps))**2
        df = 1j * d * ((t0 + de) * ep - (t0 - de) * em)
        total += dt * np.mean(2 * np.real(cA.conj() * df * cB))
    return total


u_off = 0.016                 # rough off-centring per axis
x_ramp = ramp_shift(alpha * u_off)
x_berry = center_shift(Delta0, 0.0, alpha * u_off, 4000)
assert abs(x_ramp / x_berry - 1) < 5e-3

# ---------- rocksalt crystal with s and p orbitals ----------
s_level_A, s_level_B = Delta0 - 8.0, -Delta0 - 10.0
V_pi, V_sp, V_ss = -0.4, 0.9, -0.9
so_A, so_B = 0.2, 0.8         # rough atomic spin-orbit splittings
bonds = np.vstack([d * np.eye(3), -d * np.eye(3)])


def bond_matrix(vec, Vpi, use_s):
    """Slater-Koster block from A to B, scaled as 1/length^2."""
    L = np.linalg.norm(vec)
    c = vec / L
    M = np.zeros((4, 4))
    M[1:, 1:] = np.outer(c, c) * (t0 - Vpi) + np.eye(3) * Vpi
    if use_s:
        M[0, 0] = V_ss
        M[0, 1:], M[1:, 0] = c * V_sp, -c * V_sp
    return M * (d / L)**2


def crystal_H(k, u, Vpi, use_s, soc):
    """A sublattice displaced by (u, u, u)."""
    mats = np.array([bond_matrix(b - u, Vpi, use_s) for b in bonds])
    AB = np.einsum('kb,bij->kij', np.exp(1j * k @ bonds.T), mats)
    H = np.zeros((len(k), 8, 8), complex)
    H[:, :4, 4:] = AB
    H[:, 4:, :4] = AB.conj().transpose(0, 2, 1)
    H += np.diag([s_level_A] + [Delta0] * 3 + [s_level_B] + [-Delta0] * 3)
    if not soc:
        return H
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    big = np.zeros((len(k), 16, 16), complex)
    big[:, :8, :8] = H
    big[:, 8:, 8:] = H
    for q in range(3):
        Lq = np.zeros((3, 3), complex)
        i, j = (q + 1) % 3, (q + 2) % 3
        Lq[i, j], Lq[j, i] = -1j, 1j
        orb = np.zeros((8, 8), complex)
        orb[1:4, 1:4] = so_A / 3 * Lq
        orb[5:8, 5:8] = so_B / 3 * Lq
        big += np.kron(pauli[q], orb)
    return big


def crystal_charge(Vpi, use_s, soc, n=16):
    """Static charge on A without displacement, all orbitals summed directly.
    Mirror symmetry allows one octant of a uniform mesh."""
    g = np.pi * (np.arange(n) + 0.5) / n / d
    k = np.stack(np.meshgrid(g, g, g, indexing='ij'), axis=-1).reshape(-1, 3)
    nocc, spin = (10, 1) if soc else (5, 2)
    rows = [0, 1, 2, 3] + ([8, 9, 10, 11] if soc else [])
    v = np.linalg.eigh(crystal_H(k, 0.0, Vpi, use_s, soc))[1][:, :, :nocc]
    return 4 - spin * np.sum(abs(v[:, rows, :])**2) / len(k)


def crystal_dipole(u_list, Vpi, use_s, soc, nt=16, nx=40):
    """x dipole per formula unit (e nm) and charge on A; u_list starts at 0.
    Time reversal allows half of the ky range.  The mesh is dense only along
    kx, so the p occupation is three times that of p_x, which is exact by the
    threefold symmetry about the displacement (u, u, u)."""
    kx = 2 * np.pi * np.arange(nx) / nx
    kt = 2 * np.pi * (np.arange(nt) + 0.5) / nt
    grid = np.meshgrid(kt[:nt // 2], kt, kx, indexing='ij')
    k = np.stack([grid[2], grid[0], grid[1]], axis=-1).reshape(-1, 3) / d
    nocc, spin = (10, 1) if soc else (5, 2)
    s_rows, px_rows = ([0, 8], [1, 9]) if soc else ([0], [1])
    phases, n_A = [], []
    for u in u_list:
        v = np.linalg.eigh(crystal_H(k, u, Vpi, use_s, soc))[1][:, :, :nocc]
        n_s = spin * np.sum(abs(v[:, s_rows, :])**2) / len(k)
        n_px = spin * np.sum(abs(v[:, px_rows, :])**2) / len(k)
        n_A.append(n_s + 3 * n_px)
        v = v.reshape(-1, nx, v.shape[1], nocc)
        link = v.conj().transpose(0, 1, 3, 2) @ np.roll(v, -1, axis=1)
        phases.append(-np.sum(np.angle(np.linalg.det(link)), axis=1))
    ph = np.unwrap(np.array(phases), axis=0)
    x = spin * d * np.mean(ph - ph[0], axis=1) / (2 * np.pi)
    n_A, us = np.array(n_A), np.array(u_list)
    return (4 - n_A) * us - x, 4 - n_A[0]


def crystal_gap(Vpi, use_s, soc):
    g = np.linspace(0, np.pi, 9) / d
    k = np.stack(np.meshgrid(g, g, g, indexing='ij'), axis=-1).reshape(-1, 3)
    e = np.linalg.eigvalsh(crystal_H(k, 0.0, Vpi, use_s, soc))
    nocc = 10 if soc else 5
    return e[:, nocc].min() - e[:, nocc - 1].max()


u_small = 5e-4
u_list = [0.0, u_small, u_off / 2, u_off]
volume = 2 * d**3
to_uC = const.e / 1e-18 * 100          # e/nm^2 to uC/cm^2
models = [("sigma bonds only", 0.0, False, False),
          ("+ pi bonds", V_pi, False, False),
          ("+ pi, s orbitals", V_pi, True, False),
          ("+ pi, s, spin-orbit", V_pi, True, True)]
results = []
for name, Vpi, use_s, soc in models:
    dip, q_string = crystal_dipole(u_list, Vpi, use_s, soc)
    q_A = crystal_charge(Vpi, use_s, soc)
    # the string mesh is coarse across the strings, hence 0.03 e
    assert abs(q_A - q_string) < 0.03
    gap = crystal_gap(Vpi, use_s, soc)
    assert gap > 0
    results.append((name, gap, q_A, dip[1] / u_small, dip[3] / u_off,
                    np.sqrt(3) * dip[3] / volume * to_uC))
q_cryst = -1 + 3 * static_s(Delta0)
Z_cryst = q_cryst + transfer(Delta0)
assert abs(results[0][3] / Z_cryst - 1) < 1e-2
assert abs(results[0][2] - q_cryst) < 1e-3
dip12, _ = crystal_dipole([0.0, u_small], V_pi, True, True, nt=12)
mesh_change = dip12[1] / u_small / results[3][3] - 1
assert abs(mesh_change) < 0.05

# ---------- thermal motion and free holes (rough inputs) ----------
T_use, freq, holes = 300.0, 3e12, 5e20
mu = 72.6 * 127.6 / (72.6 + 127.6) * const.atomic_mass
u_rms = np.sqrt(const.k * T_use / mu) / (2 * np.pi * freq) * 1e9
xg, wg = np.polynomial.hermite.hermgauss(40)
Z_thermal = np.sum(wg * transfer(Delta0, alpha * u_rms * np.sqrt(2) * xg))
Z_thermal /= np.sqrt(np.pi)
holes_chain = holes * 1e-21 * volume / 3
half_width = np.pi * holes_chain / 4


def curvature(th):
    E = np.sqrt(Delta0**2 + 4 * t0**2 * np.cos(th)**2)
    return np.sin(th)**2 / E**3


hole_loss = (quad(curvature, np.pi / 2 - half_width, np.pi / 2)[0]
             / quad(curvature, 0, np.pi / 2)[0])

# ---------- output ----------
print(f"bond d = {d:.2f} nm, cell a = {a:.2f} nm, t0 = {t0:.2f} eV")
print(f"Delta = {Delta0:.2f} eV, alpha = {alpha:.3f} eV/nm")
print(f"chain gap = {2 * Delta0:.2f} eV, W = {np.hypot(Delta0, 2 * t0):.4f} eV")
print(f"chain static charge (core 1) = {static_s(Delta0):.4f} e")
print(f"chain transfer charge = {transfer(Delta0):.4f} e")
print(f"small-gap estimate of it = {2 * alpha * a / np.pi / Delta0:.4f} e")
print(f"chain dynamical charge = {Z_chain:.4f} e")
print(f"same from open chains = {Z_open:.4f} e")
print(f"centre shift at u = {u_off} nm: Berry {x_berry:.6f} nm")
print(f"centre shift from slow ramp: {x_ramp:.6f} nm")
print("scan: Delta/eV, gap/eV, static/e, transfer/e, total/e, total/static")
for D in (2.0, 1.0, 0.5, 0.25, 0.1):
    s, z = static_s(D), transfer(D)
    print(f"  {D:.2f} {2*D:.2f} {s:.4f} {z:.3f} {s+z:.3f} {(s+z)/s:.1f}")
print("equal gap 0.50 eV: Delta/eV, delta/eV, transfer/e")
for D in (0.25, 0.05):
    dl = np.sqrt(0.25**2 - D**2) / 2
    print(f"  {D:.2f} {dl:.4f} {transfer(D, dl):.3f}")
print(f"linear range Delta/(2 alpha) = {Delta0 / (2 * alpha):.4f} nm")
print(f"crystal static charge (formula) = {q_cryst:.4f} e")
print(f"crystal dynamical charge (formula) = {Z_cryst:.4f} e")
print(f"inputs: V_pi {V_pi}, V_sp {V_sp}, V_ss {V_ss} eV")
print(f"s levels A {s_level_A}, B {s_level_B} eV; SO A {so_A}, B {so_B} eV")
print(f"crystal models, off-centring u = {u_off} nm per axis:")
print("  gap/eV, static/e, Z*/e, mean Z to u/e, P/(uC/cm2)")
for name, gap, q_A, z0, zu, P in results:
    print(f"  {name}: {gap:.2f} {q_A:.3f} {z0:.2f} {zu:.2f} {P:.1f}")
P_static = np.sqrt(3) * q_cryst * u_off / volume * to_uC
print(f"P from static charge alone = {P_static:.2f} uC/cm2")
print(f"Z* change, 12 against 16 k mesh (last model) = {100*mesh_change:.2f} %")
print(f"thermal: {T_use:.0f} K, {freq/1e12:.0f} THz, u_rms = {u_rms:.4f} nm")
print(f"thermally averaged transfer charge = {Z_thermal:.3f} e")
print(f"holes {holes:.0e} cm^-3 = {holes_chain:.4f} per chain cell")
print(f"transfer charge lost to holes = {100 * hole_loss:.2f} %")
print("all assertions hold")
```

Running it gives:

```
bond d = 0.30 nm, cell a = 0.60 nm, t0 = 2.00 eV
Delta = 1.00 eV, alpha = 13.333 eV/nm
chain gap = 2.00 eV, W = 4.1231 eV
chain static charge (core 1) = 0.4370 e
chain transfer charge = 4.7373 e
small-gap estimate of it = 5.0930 e
chain dynamical charge = 5.1743 e
same from open chains = 5.1743 e
centre shift at u = 0.016 nm: Berry -0.035761 nm
centre shift from slow ramp: -0.035723 nm
scan: Delta/eV, gap/eV, static/e, transfer/e, total/e, total/static
  2.00 4.00 0.6426 2.070 2.713 4.2
  1.00 2.00 0.4370 4.737 5.174 11.8
  0.50 1.00 0.2750 9.951 10.226 37.2
  0.25 0.50 0.1654 20.226 20.392 123.3
  0.10 0.20 0.0808 50.857 50.938 630.7
equal gap 0.50 eV: Delta/eV, delta/eV, transfer/e
  0.25 0.0000 20.226
  0.05 0.1225 4.053
linear range Delta/(2 alpha) = 0.0375 nm
crystal static charge (formula) = 0.3110 e
crystal dynamical charge (formula) = 5.0483 e
inputs: V_pi -0.4, V_sp 0.9, V_ss -0.9 eV
s levels A -7.0, B -11.0 eV; SO A 0.2, B 0.8 eV
crystal models, off-centring u = 0.016 nm per axis:
  gap/eV, static/e, Z*/e, mean Z to u/e, P/(uC/cm2)
  sigma bonds only: 2.00 0.311 5.04 4.46 36.6
  + pi bonds: 2.00 0.317 5.14 4.50 37.0
  + pi, s orbitals: 0.67 0.254 5.76 4.93 40.6
  + pi, s, spin-orbit: 0.52 0.244 5.88 5.00 41.1
P from static charge alone = 2.56 uC/cm2
Z* change, 12 against 16 k mesh (last model) = -0.01 %
thermal: 300 K, 3 THz, u_rms = 0.0123 nm
thermally averaged transfer charge = 4.327 e
holes 5e+20 cm^-3 = 0.0090 per chain cell
transfer charge lost to holes = 3.04 %
all assertions hold
```
